# Reuss X-Ray Elastic Constants of an Untextured Cubic Polycrystal: a program that tests the result

```python
"""Reuss x-ray elastic constants of an untextured cubic polycrystal.

Result under test: with the same stress sigma in every grain, the mean lattice
strain of reflection hkl along the unit vector m is
    strain = S1 * trace(sigma) + halfS2 * (m . sigma . m)
    S1     = S12 + S0 * Gamma
    halfS2 = S11 - S12 - 3 * S0 * Gamma
    S0     = S11 - S12 - S44 / 2
    Gamma  = (h^2 k^2 + k^2 l^2 + l^2 h^2) / (h^2 + k^2 + l^2)^2
S11, S12, S44: single-crystal compliances (engineering shear convention).
lambda: angle of a grain about its own plane normal, which lies along m.
psi: tilt of m from the film normal z. Stress in eV/A^3, compliance in A^3/eV.
"""
import numpy as np
from scipy import constants
from scipy.spatial.transform import Rotation

# ---------- inputs: rough typical values for a GaAs film ----------
C11, C12, C44 = 0.74, 0.34, 0.37      # eV/A^3
film_stress = 0.002                   # eV/A^3, equibiaxial tension
lattice_a = 5.65                      # A
GPA_PER_UNIT = constants.e / 1e-30 / 1e9   # GPa in one eV/A^3

# ---------- stiffness from its definition, compliance by inversion ----------
stiffness = np.zeros((3, 3, 3, 3))
for i in range(3):
    for j in range(3):
        if i == j:
            stiffness[i, i, i, i] = C11
        else:
            stiffness[i, i, j, j] = C12
            stiffness[i, j, i, j] = C44
            stiffness[i, j, j, i] = C44


def invert_tensor(tensor):
    """Inverse on symmetric tensors (antisymmetric part is projected out)."""
    return np.linalg.pinv(tensor.reshape(9, 9), rcond=1e-10).reshape(3, 3, 3, 3)


compliance = invert_tensor(stiffness)
S11 = compliance[0, 0, 0, 0]
S12 = compliance[0, 0, 1, 1]
S44 = 4 * compliance[0, 1, 0, 1]
S0 = S11 - S12 - S44 / 2


# ---------- derived formula ----------
def gamma_of(vector):
    x, y, z = np.asarray(vector, float) ** 2
    return (x * y + y * z + z * x) / (x + y + z) ** 2


def xec(gamma):
    return S12 + S0 * gamma, S11 - S12 - 3 * S0 * gamma


def formula_strain(hkl, m, sigma):
    s1, half_s2 = xec(gamma_of(hkl))
    return s1 * np.trace(sigma) + half_s2 * (m @ sigma @ m)


# ---------- explicit grains ----------
def frame(vector):
    v = np.asarray(vector, float)
    v = v / np.linalg.norm(v)
    a = np.cross(v, np.eye(3)[np.argmin(np.abs(v))])
    a = a / np.linalg.norm(a)
    return np.column_stack([v, a, np.cross(v, a)])


def grains(hkl, m, count=72):
    """Rotations crystal -> laboratory that put the hkl normal along m."""
    lam = 2 * np.pi * np.arange(count) / count
    spin = np.zeros((count, 3, 3))
    spin[:, 0, 0] = 1
    spin[:, 1, 1] = spin[:, 2, 2] = np.cos(lam)
    spin[:, 2, 1] = np.sin(lam)
    spin[:, 1, 2] = -np.sin(lam)
    return frame(m) @ spin @ frame(hkl).T


def strain_tensors(rotations, sigma):
    """Strain of each grain in its crystal axes under laboratory stress."""
    sigma_crystal = np.transpose(rotations, (0, 2, 1)) @ sigma @ rotations
    return np.einsum('ijkl,gkl->gij', compliance, sigma_crystal)


def grain_strains(hkl, m, sigma, count=72):
    n = frame(hkl)[:, 0]
    return np.einsum('i,gij,j->g', n,
                     strain_tensors(grains(hkl, m, count), sigma), n)


# Test: lambda average under general stresses and directions
rng = np.random.default_rng(7)
test_planes = [(1, 1, 1), (4, 0, 0), (2, 2, 0), (4, 2, 2), (3, 1, 1),
               (3, 3, 1), (4, 2, 0), (5, 3, 1), (6, 4, 2)]
for trial in range(4):
    raw = rng.normal(size=(3, 3))
    sigma_test = raw + raw.T
    m_test = frame(rng.normal(size=3))[:, 0]
    means = {}
    for hkl in test_planes:
        values = grain_strains(hkl, m_test, sigma_test)
        means[hkl] = values.mean()
        assert abs(means[hkl] - formula_strain(hkl, m_test, sigma_test)) < 1e-11
        if hkl in [(1, 1, 1), (4, 0, 0)]:
            assert values.std() < 1e-11      # no lambda spread for these two
        else:
            assert values.std() > 1e-3
    # planes unrelated by symmetry but with equal Gamma
    assert abs(means[2, 2, 0] - means[4, 2, 2]) < 1e-11
    assert abs(means[2, 2, 0] - means[6, 4, 2]) < 1e-11
    # hydrostatic part: the same linear compressibility for every plane
    for hkl in test_planes:
        hydro = grain_strains(hkl, m_test, np.eye(3)).mean()
        assert abs(hydro - 1 / (C11 + 2 * C12)) < 1e-11

# Test: random orientations, grains picked by their 220 normals near m
quaternions = rng.normal(size=(400000, 4))
random_rot = Rotation.from_quat(quaternions).as_matrix()
family = np.array([v for v in np.ndindex(3, 3, 3)]) - 1
family = family[np.sum(family ** 2, axis=1) == 2] / np.sqrt(2)
m_pick = np.array([0.0, 0.0, 1.0])
uniaxial = np.diag([1.0, 0.0, 0.0])
window_deg = 5.0
cosines = np.einsum('gij,i->gj', random_rot, m_pick) @ family.T
which_grain, which_normal = np.nonzero(cosines > np.cos(np.radians(window_deg)))
picked_normals = family[which_normal]
picked = np.einsum('gi,gij,gj->g', picked_normals,
                   strain_tensors(random_rot[which_grain], uniaxial),
                   picked_normals)
picked_mean = picked.mean()
picked_error = picked.std() / np.sqrt(len(picked))
picked_formula = formula_strain((2, 2, 0), m_pick, uniaxial)
# tolerance: sampling noise plus the mean tilt inside the finite window
window_bias = xec(0.25)[1] * np.radians(window_deg) ** 2 / 4
assert abs(picked_mean - picked_formula) < 4.5 * picked_error + 1.5 * window_bias
assert abs(picked_mean - xec(0.2)[0]) > 0.03   # isotropic value is excluded

# Test: average over all rotations gives the formula at Gamma = 1/5
nodes, node_weights = np.polynomial.legendre.leggauss(6)
angles, weights = [], []
for alpha in 2 * np.pi * np.arange(9) / 9:
    for cos_beta, w in zip(nodes, node_weights):
        for gam in 2 * np.pi * np.arange(9) / 9:
            angles.append([alpha, np.arccos(cos_beta), gam])
            weights.append(w / 2 / 81)
all_rot = Rotation.from_euler('ZYZ', np.array(angles)).as_matrix()
weights = np.array(weights)


def rotation_average(tensor):
    turned = np.einsum('gia,gjb,gkc,gld,abcd->gijkl', all_rot, all_rot,
                       all_rot, all_rot, tensor, optimize=True)
    return np.tensordot(weights, turned, axes=1)


bulk = rotation_average(compliance)
bulk_s1, bulk_half_s2 = xec(0.2)
mean_gamma = weights @ np.array([gamma_of(r[:, 2]) for r in all_rot])
assert abs(mean_gamma - 0.2) < 1e-12
assert abs(bulk[0, 0, 1, 1] - bulk_s1) < 1e-11
assert abs(bulk[0, 0, 0, 0] - bulk[0, 0, 1, 1] - bulk_half_s2) < 1e-11

# ---------- equibiaxial film ----------
film_sigma = film_stress * np.diag([1.0, 1.0, 0.0])


def tilt(psi_deg):
    p = np.radians(psi_deg)
    return np.array([np.sin(p), 0.0, np.cos(p)])


planes = [(1, 1, 1), (4, 0, 0), (2, 2, 0), (4, 2, 2), (3, 1, 1), (3, 3, 1)]
film_rows = []
for hkl in planes:
    s1, half_s2 = xec(gamma_of(hkl))
    strain_0 = grain_strains(hkl, tilt(0), film_sigma).mean()
    at_45 = grain_strains(hkl, tilt(45), film_sigma)
    psi_free = np.degrees(np.arcsin(np.sqrt(-2 * s1 / half_s2)))
    for psi in (0, 20, 45, 70):
        explicit = grain_strains(hkl, tilt(psi), film_sigma).mean()
        line = film_stress * (2 * s1 + half_s2 * np.sin(np.radians(psi)) ** 2)
        assert abs(explicit - line) < 1e-14
    assert abs(grain_strains(hkl, tilt(psi_free), film_sigma).mean()) < 1e-14
    film_rows.append((strain_0, at_45.mean(), psi_free, at_45.std()))


# Test: spacing from deformed reciprocal vectors; error is second order
def spacing_error(scale):
    hkl, m = (3, 1, 1), tilt(45)
    n = frame(hkl)[:, 0]
    deform = np.eye(3) + strain_tensors(grains(hkl, m), scale * film_sigma)
    g_new = np.einsum('gji,j->gi', np.linalg.inv(deform), n)
    true_strain = (1 / np.linalg.norm(g_new, axis=1) - 1).mean()
    return true_strain - formula_strain(hkl, m, scale * film_sigma)


finite_error = spacing_error(1.0)
error_ratio = finite_error / spacing_error(0.5)
assert abs(finite_error) < 2e-5 and abs(error_ratio - 4) < 0.1

# ---------- effects that the model neglects ----------
voigt = invert_tensor(rotation_average(stiffness))   # same strain in all grains
voigt_s1 = voigt[0, 0, 1, 1]
voigt_half_s2 = voigt[0, 0, 0, 0] - voigt[0, 0, 1, 1]

texture_strength = 0.5    # density of 111 along z is 1 + this, in random units


def textured_strain(hkl, psi, count):
    m = tilt(psi)
    z_crystal = grains(hkl, m, count)[:, 2, :]
    density = np.array([1 + texture_strength * (gamma_of(z) - 0.2) / (1/3 - 0.2)
                        for z in z_crystal])
    assert density.min() > 0
    return np.average(grain_strains(hkl, m, film_sigma, count), weights=density)


texture_shift = {hkl: textured_strain(hkl, 45, 72)
                 - formula_strain(hkl, tilt(45), film_sigma)
                 for hkl in [(2, 2, 0), (4, 2, 2)]}
mesh_shift = abs(textured_strain((2, 2, 0), 45, 144)
                 - textured_strain((2, 2, 0), 45, 72))
assert mesh_shift < 1e-12
# texture splits planes that share Gamma
assert abs(texture_shift[2, 2, 0] - texture_shift[4, 2, 2]) > 1e-5

expansion, drift_K = 6e-6, 10.0       # rough 1/K, and K
a_error = 0.001                       # A
pressure_slope = 5.0                  # rough dC11/dp

# ---------- output ----------
print(f"C11, C12, C44 (rough GaAs) = {C11}, {C12}, {C44} eV/A^3")
print(f"film stress = {film_stress} eV/A^3 = {film_stress*GPA_PER_UNIT*1e3:.0f} MPa")
print(f"unstrained lattice parameter (rough) = {lattice_a} A")
print(f"S11 = {S11:.4f}, S12 = {S12:.4f}, S44 = {S44:.4f} A^3/eV")
print(f"S0 = {S0:.4f} A^3/eV; anisotropy 2C44/(C11-C12) = {2*C44/(C11-C12):.3f}")
print(f"S11 + 2 S12 = {S11+2*S12:.4f} A^3/eV")
print("hkl: Gamma | S1, halfS2 in A^3/eV | S1, halfS2 in 1/TPa")
to_tpa = 1e3 / GPA_PER_UNIT
for hkl in planes:
    g = gamma_of(hkl)
    a, b = xec(g)
    name = ''.join(map(str, hkl))
    print(f"{name}: {g:.4f} | {a:.4f}, {b:.4f} | {a*to_tpa:.2f}, {b*to_tpa:.2f}")
print(f"bulk Reuss (Gamma=1/5): S1 {bulk_s1:.4f}, halfS2 {bulk_half_s2:.4f} A^3/eV")
print("film strains in 1e-3: psi=0, psi=45 deg | strain-free psi | lambda rms at 45")
for hkl, (e0, e45, free, rms) in zip(planes, film_rows):
    name = ''.join(map(str, hkl))
    print(f"{name}: {e0*1e3:.3f}, {e45*1e3:.3f} | {free:.1f} deg | {abs(rms)*1e3:.3f}")
e0_400, e45_400 = film_rows[1][:2]
print(f"400 lattice parameter, psi=0: {lattice_a*(1+e0_400):.4f} A")
print(f"400 lattice parameter, psi=45 deg: {lattice_a*(1+e45_400):.4f} A")
for hkl in [(4, 0, 0), (1, 1, 1)]:
    slope = 2 * (grain_strains(hkl, tilt(45), film_sigma).mean()
                 - grain_strains(hkl, tilt(0), film_sigma).mean())
    wrong = slope / bulk_half_s2
    name = ''.join(map(str, hkl))
    print(f"{name} slope d(strain)/d(sin^2 psi) = {slope*1e3:.3f}e-3")
    print(f"{name} stress if bulk constants are used = {wrong:.5f} eV/A^3"
          f" ({100*(wrong/film_stress-1):+.1f} %)")
print(f"random-grain test, 220, unit uniaxial stress, {len(picked)} hits:")
print(f"  sampled {picked_mean:.4f} +- {picked_error:.4f},"
      f" formula {picked_formula:.4f} A^3/eV")
print("neglected effects:")
print(f"Voigt limit: S1 {voigt_s1:.4f}, halfS2 {voigt_half_s2:.4f} A^3/eV")
for hkl in [(4, 0, 0), (2, 2, 0), (1, 1, 1)]:
    change = voigt_half_s2 / xec(gamma_of(hkl))[1] - 1
    print(f"  Voigt/Reuss change of halfS2, {''.join(map(str, hkl))}:"
          f" {100*change:+.1f} %")
print(f"111 fibre texture, peak density {1+texture_strength} x random, psi=45 deg:")
print(f"  strain shift 220: {texture_shift[2,2,0]*1e3:+.4f}e-3,"
      f" 422: {texture_shift[4,2,2]*1e3:+.4f}e-3")
print(f"  shift on doubling the lambda mesh: {mesh_shift:.0e}")
print(f"finite-strain error, 311, psi=45 deg: {finite_error*1e3:.4f}e-3")
print(f"  error ratio, full to half stress: {error_ratio:.3f}")
print(f"elastic nonlinearity (rough dC11/dp={pressure_slope:.0f}):"
      f" {100*pressure_slope*film_stress/C11:.1f} %")
print(f"{drift_K:.0f} K drift (rough expansion {expansion:.0e} 1/K):"
      f" strain {expansion*drift_K*1e3:.3f}e-3")
print(f"lattice parameter error {a_error} A: strain {a_error/lattice_a*1e3:.3f}e-3")
print("all good")
```

Printed output:

```
C11, C12, C44 (rough GaAs) = 0.74, 0.34, 0.37 eV/A^3
film stress = 0.002 eV/A^3 = 320 MPa
unstrained lattice parameter (rough) = 5.65 A
S11 = 1.9014, S12 = -0.5986, S44 = 2.7027 A^3/eV
S0 = 1.1486 A^3/eV; anisotropy 2C44/(C11-C12) = 1.850
S11 + 2 S12 = 0.7042 A^3/eV
hkl: Gamma | S1, halfS2 in A^3/eV | S1, halfS2 in 1/TPa
111: 0.3333 | -0.2157, 1.3514 | -1.35, 8.43
400: 0.0000 | -0.5986, 2.5000 | -3.74, 15.60
220: 0.2500 | -0.3114, 1.6385 | -1.94, 10.23
422: 0.2500 | -0.3114, 1.6385 | -1.94, 10.23
311: 0.1570 | -0.4182, 1.9589 | -2.61, 12.23
331: 0.2742 | -0.2836, 1.5550 | -1.77, 9.71
bulk Reuss (Gamma=1/5): S1 -0.3689, halfS2 1.8108 A^3/eV
film strains in 1e-3: psi=0, psi=45 deg | strain-free psi | lambda rms at 45
111: -0.863, 0.489 | 34.4 deg | 0.000
400: -2.394, 0.106 | 43.8 deg | 0.000
220: -1.246, 0.393 | 38.1 deg | 0.203
422: -1.246, 0.393 | 38.1 deg | 0.389
311: -1.673, 0.286 | 40.8 deg | 0.459
331: -1.134, 0.421 | 37.2 deg | 0.223
400 lattice parameter, psi=0: 5.6365 A
400 lattice parameter, psi=45 deg: 5.6506 A
400 slope d(strain)/d(sin^2 psi) = 5.000e-3
400 stress if bulk constants are used = 0.00276 eV/A^3 (+38.1 %)
111 slope d(strain)/d(sin^2 psi) = 2.703e-3
111 stress if bulk constants are used = 0.00149 eV/A^3 (-25.4 %)
random-grain test, 220, unit uniaxial stress, 9233 hits:
  sampled -0.3063 +- 0.0021, formula -0.3114 A^3/eV
neglected effects:
Voigt limit: S1 -0.3171, halfS2 1.6556 A^3/eV
  Voigt/Reuss change of halfS2, 400: -33.8 %
  Voigt/Reuss change of halfS2, 220: +1.0 %
  Voigt/Reuss change of halfS2, 111: +22.5 %
111 fibre texture, peak density 1.5 x random, psi=45 deg:
  strain shift 220: +0.0911e-3, 422: +0.0425e-3
  shift on doubling the lambda mesh: 0e+00
finite-strain error, 311, psi=45 deg: -0.0045e-3
  error ratio, full to half stress: 3.999
elastic nonlinearity (rough dC11/dp=5): 1.4 %
10 K drift (rough expansion 6e-06 1/K): strain 0.060e-3
lattice parameter error 0.001 A: strain 0.177e-3
all good
```
